# Random dimer filling of an open chain: stranded sites at saturation

## Problem

A precursor molecule that forms two surface bonds needs two neighbouring free sites. A site whose neighbours have all been taken is stranded, and the surface saturates before it is full. The simplest model is a straight chain of $N$ equivalent sites with two free ends, all empty at first. Dimers arrive one at a time. Each binds irreversibly to two adjacent empty sites, and every such pair is equally likely to be the next one filled. Filling stops when no empty pair remains. Let $S_N$ be the mean number of sites then left empty.

(a) Derive a recursion for $S_N$ and solve it for every $N$.

(b) Show that $S_N$ approaches $(N+2)e^{-2}$, and bound the error.

(c) Explain the 2 in $N+2$ by comparing the chain with a closed ring. Recover the stranded fraction of a long chain from the filling in time.

(d) Find the stranded fraction of a long chain in which each link between neighbours is independently broken with probability $w$, so that no dimer can span it. Do the same when each site is independently missing with probability $q$.

(e) Apply the model to trimethylaluminium on water-terminated Si(100), with one OH group per surface dimer and a row of 50 OH groups 0.384 nm apart. A molecule bridging two neighbouring OH groups plays the part of the model's dimer. Take 473 K, a precursor pressure of 0.1 Torr, a pulse of 0.1 s and a sticking probability of $10^{-3}$ on a free OH; these are rough process values. Find the number of stranded OH groups and estimate the main effects left out.

## Solution

### (a) Recursion and closed form

Equal likelihood of all empty pairs is equivalent to giving each pair its own random clock, all with the same constant rate. A pair is filled when its clock rings, provided that both sites are still empty.

Let the first dimer land on sites $i$ and $i+1$, where $i=1,\dots,N-1$. It leaves gaps of $i-1$ and $N-i-1$ sites. No later dimer can straddle the first one, and the clocks in the two gaps are independent. Each gap therefore fills as a fresh open chain. Averaging over the $N-1$ equally likely positions gives

$$S_N=\frac{1}{N-1}\sum_{i=1}^{N-1}\left(S_{i-1}+S_{N-i-1}\right).$$

Both terms run through $S_0,\dots,S_{N-2}$, in opposite orders, so

$$(N-1)S_N=2\sum_{k=0}^{N-2}S_k,\qquad N\ge 2,$$

with $S_0=0$ and $S_1=1$. For example, $S_2=2S_0=0$, $S_3=S_0+S_1=1$ and $S_4=\tfrac23(S_0+S_1+S_2)=\tfrac23$.

Define $G(x)=\sum_{N\ge0}S_Nx^N$. Since $0\le S_N\le N$, the series converges for $|x|<1$. Multiply the recursion by $x^N$ and sum over $N\ge2$. The left side can be extended to all $N$, because the $N=0$ term is $-S_0=0$ and the $N=1$ term has the factor zero:

$$\sum_{N\ge0}(N-1)S_Nx^N=xG'-G.$$

On the right, put $M=N-2$. Summing the coefficients of a series up to order $M$ amounts to multiplying the series by $1/(1-x)$, so

$$2x^2\sum_{M\ge0}x^M\sum_{k=0}^{M}S_k=\frac{2x^2}{1-x}\,G.$$

For $0<x<1$, $G$ is positive. Dividing by $xG$ gives

$$\frac{G'}{G}=\frac1x+\frac{2x}{1-x}=\frac1x-2+\frac{2}{1-x}.$$

Integration yields $\ln G=\ln x-2x-2\ln(1-x)+\text{constant}$. Near $x=0$ we need $G\approx S_1x=x$, so the constant is zero:

$$G(x)=\frac{x\,e^{-2x}}{(1-x)^2}.$$

Now expand the two factors,

$$\frac{x}{(1-x)^2}=\sum_{m\ge1}m\,x^m,\qquad e^{-2x}=\sum_{k\ge0}\frac{(-2)^k}{k!}x^k.$$

The coefficient of $x^N$ in the product collects the terms with $m=N-k\ge1$:

$$S_N=\sum_{k=0}^{N-1}(N-k)\frac{(-2)^k}{k!}.$$

For $N=4$ this is $4-6+4-\tfrac43=\tfrac23$, as found above.

### (b) The limit and its error

Extend the sum to infinity. From $\sum_k y^k/k!=e^y$ and $\sum_k k\,y^k/k!=y\,e^y$ at $y=-2$,

$$\sum_{k=0}^{\infty}(N-k)\frac{(-2)^k}{k!}=Ne^{-2}-(-2)e^{-2}=(N+2)e^{-2}.$$

The added terms must be subtracted again. The term $k=N$ vanishes, which leaves

$$S_N=(N+2)e^{-2}+R_N,\qquad R_N=\sum_{k=N+1}^{\infty}(k-N)\frac{(-2)^k}{k!}.$$

The terms of $R_N$ alternate in sign. With $j=k-N$, the magnitude of term $j+1$ divided by that of term $j$ is

$$\frac{j+1}{j}\,\frac{2}{N+j+1}.$$

This ratio falls as $j$ grows. At $j=1$ it equals $4/(N+2)$, which is at most 1 for $N\ge2$. The magnitudes therefore do not increase, and they tend to zero. The sum of such an alternating series has the sign of its first term and does not exceed it in size:

$$|R_N|\le\frac{2^{N+1}}{(N+1)!},\qquad \operatorname{sign}R_N=(-1)^{N+1}.$$

For $N=0$ and $N=1$ the argument does not apply, but direct evaluation gives $R_0=-2e^{-2}\approx-0.27$ and $R_1=1-3e^{-2}\approx0.59$. Both have the stated sign and lie below the bound of 2.

When $N$ increases by one, the bound is multiplied by $2/(N+2)$, which itself tends to zero. The absolute error thus falls faster than any fixed exponential, although $S_N$ itself grows. For $N\ge3$, keeping the first two terms gives a lower limit too: $|R_N|$ is at least $1-4/(N+2)$ times the bound.

At $N=4$ the limiting formula gives 0.812 instead of 0.667, which is a poor estimate. At $N=10$ it gives 1.624023 against $S_{10}=1.623986$. The remainder is $R_{10}=-3.75\times10^{-5}$, and the bound on its size is $5.13\times10^{-5}$.

As a test of the gap argument, the mean was also computed for $N=1$ to 11 by following every possible configuration of the whole chain, without dividing it into gaps. The resulting fractions equal those of the recursion.

### (c) The two ends, and the filling in time

On a ring of $N\ge3$ sites all first positions are equivalent. The first dimer turns the ring into an open chain of $N-2$ sites, so

$$S_N^{\text{ring}}=S_{N-2}=Ne^{-2}+R_{N-2}.$$

A large ring strands $Ne^{-2}$ sites on average. An open chain of the same length strands $2e^{-2}$ more, and by symmetry each free end accounts for $e^{-2}\approx0.135$ of a site.

The fraction $e^{-2}$ also follows from the kinetics. Let $\tau$ be the filling rate of one empty pair multiplied by time, and let $E_n(\tau)$ be the probability that $n$ given adjacent sites of an infinite chain are all empty. This run is destroyed by a dimer on any of its $n-1$ internal pairs. It is also destroyed by a dimer covering one end site and the site just outside, which requires $n+1$ empty sites in a row. There are two such ends, so

$$\frac{dE_n}{d\tau}=-(n-1)E_n-2E_{n+1},\qquad E_n(0)=1.$$

Try $E_n=e^{-(n-1)\tau}\varphi(\tau)$. The terms in $n-1$ cancel, and the remaining factor $e^{-(n-1)\tau}$ divides out:

$$\varphi'=-2e^{-\tau}\varphi,\qquad \varphi(0)=1.$$

Hence

$$E_n(\tau)=e^{-(n-1)\tau}\exp\left[-2\left(1-e^{-\tau}\right)\right].$$

As $\tau\to\infty$, the fraction of open pairs $E_2$ vanishes and the empty fraction $E_1$ tends to $e^{-2}$, in agreement with (b).

For large finite $\tau$, expansion in $e^{-\tau}$ gives $E_2\approx e^{-2}e^{-\tau}$ and $E_1-e^{-2}\approx2e^{-2}e^{-\tau}$. The excess of empty sites is twice the number of open pairs, since each remaining pair will take one more dimer.

### (d) Broken links and missing sites

Broken links divide the chain into independent open chains. A run of $n$ sites starts at a given site if the link before it is broken, the next $n-1$ links are intact and the following link is broken. The probability is $w^2(1-w)^{n-1}$. The stranded fraction is therefore

$$\sum_{n\ge1}w^2(1-w)^{n-1}S_n=\frac{w^2}{1-w}\,G(1-w)=e^{-2(1-w)}.$$

The last step uses $G(1-w)=(1-w)e^{-2(1-w)}/w^2$. The limits are right: $w\to0$ returns $e^{-2}$, and $w\to1$ strands every site.

For missing sites, a run of $n$ present sites needs a missing site on each side, with probability $q^2(1-q)^n$ per original site. The number stranded per original site is

$$\sum_{n\ge1}q^2(1-q)^nS_n=q^2\,G(1-q)=(1-q)e^{-2(1-q)}.$$

Divided by the fraction $1-q$ of sites present, this becomes $e^{-2(1-q)}$, the same function as for broken links.

### (e) Trimethylaluminium on a row of OH groups

**Stranded groups.** The row is 19.2 nm long. At $N=50$ the remainder is of order $10^{-51}$, and

$$S_{50}=52\times0.135335=7.04.$$

The stranded fraction is $7.04/50=0.141$. Dimer rows are 0.768 nm apart, so each OH occupies $0.384\times0.768=0.295$ nm², and the stranded density is $0.141/0.295\approx0.48$ nm$^{-2}$. The mean number of bridging molecules is $(50-7.04)/2=21.5$.

A single row does not contain 7.04 stranded groups. Each bridge removes two sites, so the count in a row of 50 is even. Its distribution follows from the gap argument as well. If $P_N(z)$ is the polynomial whose coefficient of $z^m$ is the probability of $m$ stranded sites, independence of the gaps gives

$$P_N(z)=\frac1{N-1}\sum_{k=0}^{N-2}P_k(z)P_{N-2-k}(z),\qquad P_0=1,\quad P_1=z.$$

For $N=50$ the standard deviation is 1.95. A simulation of 20,000 rows gave a mean of 7.05 and a standard deviation of 1.96.

**Length of the pulse.** The landing rate per free OH is the sticking probability times the gas flux $p/\sqrt{2\pi mk_BT}$ times the area per OH. Taking the gas as monomeric, with $m=72.1$ u, it is 56.1 s$^{-1}$. In an interior stretch of empty sites, a molecule landing on either member of a pair chooses the other member half the time, so the pair rate equals the landing rate per site. The pulse then gives $\tau=56.1\times0.1=5.61$. By (c), with all pairs filling at this rate, the empty fraction exceeds its final value by $1.0\times10^{-3}$, or about 0.05 site per row. This overestimates the excess if molecules land on a site first: the last open pairs are isolated gaps of two sites, which then fill at twice the landing rate, and the excess falls to about $3\times10^{-4}$ site per row. This conclusion depends on the assumed sticking probability: a value ten times smaller would give $\tau=0.56$, far from saturation.

**Order of the two bonds.** A real molecule can attach to one OH first and then react with a neighbour. Suppose that every free OH is equally likely to be hit and that the second bond forms at once with a randomly chosen free neighbour. The pairs are then no longer equally likely. At the end of a gap, the last site has one possible partner, so the end pair has weight $1+\tfrac12$, against $\tfrac12+\tfrac12$ for an interior pair.

In a gap of four sites the weights are $\tfrac32,1,\tfrac32$. The middle pair, which strands two sites, is chosen with probability $\tfrac14$ instead of $\tfrac13$, and the mean falls from $\tfrac23$ to $\tfrac12$. For the row of 50 the same rule gives 6.41 stranded groups, 9% fewer than the original model.

The second bond must also form before other molecules take the neighbouring sites. With a rough attempt rate of $10^{13}$ s$^{-1}$ and an assumed barrier of 0.9 eV, its rate is $2.6\times10^3$ s$^{-1}$, and the landing rate is 2% of that. A barrier higher by 0.1 eV raises the ratio to 25%, and some 14–17% of the molecules, depending on whether all are counted or only those landing beside a free OH, then lose their free neighbours before bridging and stay singly bonded, against about 1% at 0.9 eV. The second-bond rate is here taken per molecule; taken per free neighbour, it gives 12–15% at the higher barrier. These figures let a molecule land 0.384 nm from a singly bonded one, which is inside the contact distance estimated below; if such landings are forbidden, the losses fall to about 3% and below 0.5%. How closely bridging is complete thus depends both on a barrier known here only roughly and on the size of the ligands.

**Single bonds on stranded groups.** A stranded OH cannot take part in a bridge, but it may still bind one molecule by a single bond if there is room. If every stranded group did so, the aluminium uptake would rise by $7.04/21.5=33\%$. This is an upper limit for capping after complete bridging of the ordered row; a disordered row strands more groups and allows more, for example 120% for a row of 50 with the random sides treated below (116% for a long chain), although under the contact distance estimated below the caps that fit add only about 55–75% without bridges between rows and about 35–55% with them. Stranded sites of the model should not be read as OH groups that survive the pulse.

**Size of the ligands.** Take rough widths of 0.65 nm for the arriving molecule and 0.40 nm for a bound methyl group. Treated as spheres, they touch at a centre distance of $(0.65+0.40)/2=0.525$ nm. Adjacent bridges have centres 0.768 nm apart, and a molecule that first binds over one OH is $1.5\times0.384=0.576$ nm from the centre of the next bridge. Within one row this estimate permits them, with a margin of only 0.05 nm on rough widths. The molecule is flat rather than spherical: Hartree–Fock density contours at 0.002 and 0.001 electrons per cubic bohr give roughly 0.7–0.8 nm across and 0.42–0.45 nm in thickness (the choice of contour moves these sizes by up to 0.04 nm, the basis set by about 0.01 nm), and an in-plane contact distance of 0.46–0.60 nm depending on orientation. An approach with a methyl group pointing at the bridge may therefore be excluded. If bulkier ligands prevented two bridges from lying side by side, the mean number of unused sites in the row would be 22.3 instead of 7.0.

**Mobility.** Bridges that hopped along the row could bring stranded sites together and open new pairs. An assumed hopping barrier of 1.8 eV, with the same attempt rate, gives $7\times10^{-8}$ hops per bridge during the pulse, which is negligible; one hop per pulse would need a barrier as low as about 1.1 eV.

**Disorder of the row.** The model requires all OH groups to lie on the same side of their silicon dimers, whereas on a real surface both sides can occur. Two Al–O bonds, with an assumed rough length of 0.175 nm, span at most 0.35 nm. Even same-side oxygen atoms, 0.384 nm apart, must lean towards each other by at least about 0.02 nm each. That limit needs a straight O–Al–O unit; at the ideal trigonal angle of 120° assumed for three-coordinate aluminium the span is about 0.30 nm and the lean about 0.04 nm each. With a silicon dimer bond of roughly 0.24 nm, the silicon atoms carrying neighbours on opposite sides are $\sqrt{0.384^2+0.24^2}=0.453$ nm apart. The Si–O bonds tilt outward from the dimer, which puts the oxygen atoms roughly 0.50–0.54 nm apart, so they would have to lean by well over 0.05 nm each.

If such pairs are taken to be out of reach, every change of side is a broken link. Independent random sides give $w=\tfrac12$ and a stranded fraction $e^{-1}=0.37$, larger than $e^{-2}$ by a factor $e\approx2.7$. This value ignores bridges between rows. With random sides, OH groups of adjacent rows can face each other across the trench, roughly 0.39–0.44 nm apart once the outward tilt is included; if such pairs can be bridged, the surface is no longer a set of independent chains and the fraction drops to about 0.30. Both values ignore the size of the ligands. An OH facing a bridge across the trench lies 0.43–0.48 nm from its centre, inside the contact distance of 0.525 nm. If a pair can be filled only when one of its OH groups lies outside that distance from every bridge, the unused fraction for rows of 50 is about 0.42 without bridges between rows and about 0.36 with them. A change of side at 5% of the links gives 0.150. If instead 5% of the OH groups are missing, there are 0.142 stranded groups per original site. These are long-chain values, to be compared with $e^{-2}=0.135$; for the row of 50, whose ordered value is 0.141, the three cases give 0.375, 0.155 and 0.147.

Among the stranded fractions computed here without blocking by ligands, the one for random sides differs most from the original model. The effect of incomplete bridging on this fraction was not computed. The value of 7 stranded groups per row thus belongs to an ordered row with complete bridging and no bridges to the adjacent rows. Two ordered rows whose OH groups face each other and can be bridged across the trench form a ladder, which strands only about 4 groups per row if the size of the ligands is ignored. With the contact distance of 0.525 nm each bridge blocks the OH groups facing it, and such rows leave about 22 groups unused per row, or about 18 without bridges across the trench, when all allowed pairs are equally likely; if molecules land on a site first, the numbers are about 23 and 20. The chain model does not carry over to hydroxylated amorphous oxides, where an OH group can have neighbours in several directions and at unequal distances. The numerical output below lists the inputs and most of the values; the figures for site-first filling in time, slow bridging, the computed molecular shape, bridges and blocking between rows and disordered rows of 50 are not in it.

## Table of computed values

```
N, S_N exact, S_N, (N+2)exp(-2), R_N, bound:
 1          1 1.000000 0.406006 +5.94e-01 2.00e+00
 2          0 0.000000 0.541341 -5.41e-01 1.33e+00
 3          1 1.000000 0.676676 +3.23e-01 6.67e-01
 4        2/3 0.666667 0.812012 -1.45e-01 2.67e-01
 5          1 1.000000 0.947347 +5.27e-02 8.89e-02
 6      16/15 1.066667 1.082682 -1.60e-02 2.54e-02
 8    142/105 1.352381 1.353353 -9.72e-04 1.41e-03
10  4604/2835 1.623986 1.624023 -3.75e-05 5.13e-05
exp(-2) = 0.135335
Row length N = 50 sites = 19.2 nm
OH spacing along row = 0.384 nm
Row pitch = 0.768 nm
Area per OH = 0.295 nm^2
Mean stranded OH per row = 7.0374
(N+2)exp(-2) for row = 7.0374
R_N for row = -1.35e-51
Standard deviation per row = 1.952
Simulated mean, deviation = 7.046, 1.958
Stranded fraction = 0.1407
Stranded density = 0.477 nm^-2
Mean bridges per row = 21.481
Max extra Al by capping = 32.8 %
Site-first rule: stranded per row = 6.413
No-touch rule: unused per row = 22.348
Stranded fraction, w=0.05: 0.1496
Stranded fraction, w=0.5: 0.3679
Stranded per original site, q=0.05: 0.1421
Al-O bond (rough) = 0.175 nm; two = 0.35 nm
Si dimer bond (rough) = 0.24 nm
Opposite-side neighbour distance = 0.453 nm
Widths: molecule 0.65, methyl 0.4 nm
Contact distance = 0.525 nm
Closest bridge centres = 0.768 nm
T = 473 K, P = 0.1 Torr
Pulse = 0.1 s, sticking = 1e-03, mass = 72.1 u
Landing rate per OH = 56.1 s^-1
Pulse dose tau = 5.61
Open pairs per site after pulse = 4.99e-04
Excess empty fraction = 9.94e-04
Attempt rate (rough) = 1e+13 s^-1
Second-bond barrier = 0.9 eV
Second-bond rate = 2.57e+03 s^-1
Landing/second-bond rate = 0.022
Same, barrier +0.1 eV = 0.253
Hop barrier = 1.8 eV
Hops per bridge in pulse = 6.6e-08
```
